# Why wall recombination peaks: migration, desorption and a blocked weak layer: verification in Python

```python
"""
Result under test: recombination probability of gas atoms on a wall,
    gamma = c*q + (1-c)*s*P(x),   x = (k_d + k_x + s*phi)/w,
with a single maximum versus wall temperature T at
    k_d(T*) = g*E_m/(E_d-E_m),    g = s*phi + k_x,   0 < E_m < E_d.
Symbols: c fraction of strong sites; q reaction probability of a direct hit
on a strong site; s sticking probability on an empty weak site; phi atoms
striking one site per second; w hop rate to one neighbour (barrier E_m);
k_d thermal desorption rate (energy E_d); k_x athermal removal rate;
P chance that a walker reaches a strong site before being killed.
Energies in eV, temperatures in K, rates in 1/s.
"""
import numpy as np
from scipy import constants, sparse
from scipy.optimize import minimize_scalar
from scipy.sparse.linalg import spsolve

KB = constants.k / constants.e
BASE = dict(E_m=0.4, E_d=0.6, nu_m=1e13, nu_d=1e13,
            phi=1e3, s=0.5, q=0.5, k_x=0.0)
CELL = 100


def rates(T, p):
    """Hop rate, desorption rate and total loss rate of the walker."""
    w = p["nu_m"] * np.exp(-p["E_m"] / (KB * T))
    kd = p["nu_d"] * np.exp(-p["E_d"] / (KB * T))
    return w, kd, kd + p["k_x"] + p["s"] * p["phi"]


def green_sums(x, L):
    """Lattice Green function at the origin, and the sum of its squares."""
    band = 2 - 2 * np.cos(2 * np.pi * np.arange(L) / L)
    d = 1 / (x + band[:, None] + band[None, :])
    return d.mean(), (d**2).mean()


def capture(x, L):
    g0, _ = green_sums(x, L)
    return (1 / (x * g0) - 1) / (L * L - 1)


def gamma(T, p, L):
    w, _, lam = rates(T, p)
    c = 1 / L**2
    return c * p["q"] + (1 - c) * p["s"] * capture(lam / w, L)


def capture_direct(x, L, traps):
    """Capture chance from the hitting equations, for any set of traps."""
    ring = np.zeros((L, L))
    for i in range(L):
        ring[i, (i + 1) % L] = ring[i, (i - 1) % L] = 1
    ring, one = sparse.csr_matrix(ring), sparse.identity(L)
    adj = (sparse.kron(ring, one) + sparse.kron(one, ring)).tocsr()
    free = np.setdiff1d(np.arange(L * L), traps)
    inner = adj[free][:, free]
    to_trap = np.asarray(adj[free][:, traps].sum(axis=1)).ravel()
    mat = (x + 4) * sparse.identity(len(free)) - inner
    return spsolve(mat.tocsc(), to_trap).mean()


def peak_numeric(p, L):
    r = minimize_scalar(lambda T: -gamma(T, p, L), bounds=(150, 700),
                        method="bounded", options=dict(xatol=1e-7))
    return r.x


def peak_formula(p):
    g = p["s"] * p["phi"] + p["k_x"]
    arg = p["nu_d"] * (p["E_d"] - p["E_m"]) / (g * p["E_m"])
    return p["E_d"] / (KB * np.log(arg))


NEIGH = [[3 * ((i // 3 + a) % 3) + (i % 3 + b) % 3
          for a, b in ((1, 0), (-1, 0), (0, 1), (0, -1))] for i in range(9)]


def master_equation(T, p, reactive):
    """Many-atom steady state on a 3x3 torus; site 0 is the strong site.
    Returns gamma from counted molecules, and the strong-site occupation.
    reactive=True lets weakly bound atoms react with each other and with
    atoms that arrive on top of them."""
    w, kd, _ = rates(T, p)
    n = 512
    A = np.zeros((n, n))
    molecules = np.zeros(n)
    arrive = p["s"] * p["phi"]
    for state in range(n):
        strong_full = state & 1
        A[state, state ^ 1] += p["q"] * p["phi"]
        molecules[state] += p["q"] * p["phi"] * strong_full
        for i in range(1, 9):
            bit = 1 << i
            if not state & bit:
                A[state, state | bit] += arrive
                continue
            A[state, state ^ bit] += kd + p["k_x"]
            if reactive:
                A[state, state ^ bit] += arrive
                molecules[state] += arrive
            for j in NEIGH[i]:
                target = 1 << j
                if j == 0:
                    A[state, state ^ bit ^ 1] += w
                    molecules[state] += w * strong_full
                elif not state & target:
                    A[state, state ^ bit ^ target] += w
                elif reactive:
                    A[state, state ^ bit ^ target] += w
                    molecules[state] += w
    # subtraction-free elimination keeps small probabilities accurate
    for m in range(n - 1, 0, -1):
        A[:m, m] /= A[m, :m].sum()
        A[:m, :m] += np.outer(A[:m, m], A[m, :m])
    prob = np.zeros(n)
    prob[0] = 1
    for m in range(1, n):
        prob[m] = prob[:m] @ A[:m, m]
    prob /= prob.sum()
    return 2 * prob @ molecules / (9 * p["phi"]), prob[1::2].sum()


# ---- inputs -------------------------------------------------------------
print("E_m = %.2f eV, E_d = %.2f eV" % (BASE["E_m"], BASE["E_d"]))
print("nu_m = %.1e 1/s, nu_d = %.1e 1/s" % (BASE["nu_m"], BASE["nu_d"]))
print("phi = %.0f 1/s, s = %.2f, q = %.2f, k_x = %.0f 1/s"
      % (BASE["phi"], BASE["s"], BASE["q"], BASE["k_x"]))
print("cell side L = %d sites, strong fraction c = %.1e"
      % (CELL, 1 / CELL**2))

# ---- closed capture formula against the hitting equations ----------------
worst = 0
for T in (200, 300, 450):
    w, _, lam = rates(T, BASE)
    ref = capture_direct(lam / w, CELL, np.array([0]))
    worst = max(worst, abs(capture(lam / w, CELL) / ref - 1))
assert worst < 1e-7
print("capture formula vs linear solve, max rel. error = %.1e" % worst)

# ---- location of the maximum ---------------------------------------------
T_star = peak_formula(BASE)
T_num = peak_numeric(BASE, CELL)
assert abs(T_num - T_star) < 0.02
for L in (10, 40):
    assert abs(peak_numeric(BASE, L) - T_star) < 0.05
slow = dict(BASE, nu_m=1e12)
assert abs(peak_numeric(slow, CELL) - T_star) < 0.02
cleaned = dict(BASE, k_x=50 * BASE["s"] * BASE["phi"])
assert abs(peak_numeric(cleaned, CELL) - peak_formula(cleaned)) < 0.02
print("T* formula = %.2f K, numerical maximum = %.2f K" % (T_star, T_num))
w, kd, lam = rates(T_num, BASE)
cover = BASE["s"] * BASE["phi"] / lam
assert abs(cover - (1 - BASE["E_m"] / BASE["E_d"])) < 1e-3
print("far coverage at numerical maximum = %.4f" % cover)

rng = np.random.default_rng(4)
traps = np.sort(rng.choice(900, 9, replace=False))
vals = []
for T in (T_star - 5, T_star, T_star + 5):
    w, _, lam = rates(T, BASE)
    vals.append(capture_direct(lam / w, 30, traps))
assert vals[1] > vals[0] and vals[1] > vals[2]
print("random strong sites: P at T*-5, T*, T*+5 K = %.5f %.5f %.5f"
      % tuple(vals))

print("T(K)  w(1/s)  k_d(1/s)  far coverage  x  P  gamma")
for T in (200, 250, T_star, 350, 400, 500):
    w, kd, lam = rates(T, BASE)
    print("%.1f  %.3e  %.3e  %.4f  %.3e  %.5f  %.5f"
          % (T, w, kd, BASE["s"] * BASE["phi"] / lam, lam / w,
             capture(lam / w, CELL), gamma(T, BASE, CELL)))

# ---- apparent activation energy of the mobile part -----------------------
print("T(K)  kappa  apparent energy (eV): formula, finite difference")
for T in (200, 250, 400, 500):
    w, kd, lam = rates(T, BASE)
    x = lam / w
    g0, g2 = green_sums(x, CELL)
    kappa = 1 - x * (g2 / g0**2 - 1) / (1 / g0 - x)
    e_formula = kappa * (BASE["E_m"] - BASE["E_d"] * kd / lam)
    beta, step = 1 / (KB * T), 1e-3
    logs = []
    for b in (beta + step, beta - step):
        wb, _, lb = rates(1 / (KB * b), BASE)
        logs.append(np.log(capture(lb / wb, CELL)))
    e_diff = -(logs[0] - logs[1]) / (2 * step)
    assert 0 < kappa < 1 and abs(e_formula - e_diff) < 1e-5
    print("%d  %.4f  %.4f  %.4f" % (T, kappa, e_formula, e_diff))

# ---- controls: which ingredient makes the maximum ------------------------
grid = np.linspace(200, 600, 41)
no_third = []
for T in grid:
    w, kd, _ = rates(T, BASE)
    no_third.append(BASE["s"] * capture(kd / w, CELL))
assert np.all(np.diff(no_third) < 0)
print("no athermal loss: s*P at 200, 300, 400, 500 K = "
      "%.4f %.4f %.4f %.4f" % tuple(no_third[i] for i in (0, 10, 20, 30)))
free_move = dict(BASE, E_m=0.0)
flat = [gamma(T, free_move, CELL) for T in np.linspace(280, 600, 33)]
assert np.all(np.diff(flat) < 0)
hard_move = dict(BASE, E_m=0.7)
rising = [gamma(T, hard_move, CELL) for T in grid]
assert np.all(np.diff(rising) > 0)
print("E_m = %.1f eV: gamma at 280, 600 K = %.7f %.7f (falls)"
      % (free_move["E_m"], flat[0], flat[-1]))
print("E_m = %.1f eV: gamma at 200, 600 K = %.3e %.3e (rises)"
      % (hard_move["E_m"], rising[0], rising[-1]))

# ---- shift of the maximum with flux --------------------------------------
fluxes, peaks = (1e1, 1e3, 1e5), []
for phi in fluxes:
    p = dict(BASE, phi=phi)
    peaks.append(peak_numeric(p, CELL))
    assert abs(peaks[-1] - peak_formula(p)) < 0.05
    print("phi = %.0e 1/s: maximum at %.2f K, gamma = %.5f"
          % (phi, peaks[-1], gamma(peaks[-1], p, CELL)))
E_read = -KB * np.log(fluxes[2] / fluxes[0]) / (1 / peaks[2] - 1 / peaks[0])
assert abs(E_read - BASE["E_d"]) < 1e-3
print("E_d read from the peak shift = %.4f eV" % E_read)

# ---- many-atom master equation and reactions within the weak layer -------
temps = np.arange(140, 701, 70)
inert, react, react_clean = [], [], []
worst = worst_half = 0
for T in temps:
    val, half = master_equation(T, BASE, False)
    inert.append(val)
    worst = max(worst, abs(val / gamma(T, BASE, 3) - 1))
    worst_half = max(worst_half, abs(half - 0.5))
    react.append(master_equation(T, BASE, True)[0])
    react_clean.append(master_equation(T, cleaned, True)[0])
val, _ = master_equation(350, cleaned, False)
worst = max(worst, abs(val / gamma(350, cleaned, 3) - 1))
assert worst < 1e-7 and worst_half < 1e-9
assert 0 < np.argmax(inert) < len(temps) - 1
assert np.all(np.diff(react) < 1e-10) and react[0] - react[-1] > 0.02
assert 0 < np.argmax(react_clean) < len(temps) - 1
arr = cleaned["s"] * cleaned["phi"]
cold = (cleaned["q"] / 9
        + 8 / 9 * 2 * cleaned["s"] * arr / (2 * arr + cleaned["k_x"]))
assert abs(react_clean[0] / cold - 1) < 1e-3
print("3x3 master equation vs formula, max rel. error = %.1e" % worst)
print("strong-site occupation, max deviation from 1/2 = %.1e" % worst_half)
print("ion-cleaned case: k_x = %.0f 1/s, s*phi = %.0f 1/s"
      % (cleaned["k_x"], arr))
print("3x3 gamma: T(K), inert, reactive, reactive and ion-cleaned")
for i, T in enumerate(temps):
    print("%d  %.5f  %.5f  %.5f" % (T, inert[i], react[i], react_clean[i]))
print("cold limit, reactive and ion-cleaned = %.5f" % cold)

print("success")
```

Running it gives:

```
E_m = 0.40 eV, E_d = 0.60 eV
nu_m = 1.0e+13 1/s, nu_d = 1.0e+13 1/s
phi = 1000 1/s, s = 0.50, q = 0.50, k_x = 0 1/s
cell side L = 100 sites, strong fraction c = 1.0e-04
capture formula vs linear solve, max rel. error = 1.5e-13
T* formula = 302.39 K, numerical maximum = 302.39 K
far coverage at numerical maximum = 0.3333
random strong sites: P at T*-5, T*, T*+5 K = 0.96167 0.96230 0.96175
T(K)  w(1/s)  k_d(1/s)  far coverage  x  P  gamma
200.0  8.326e+02  7.597e-03  1.0000  6.005e-01  0.00046  0.00028
250.0  8.637e+04  8.027e+00  0.9842  5.882e-03  0.02475  0.01242
302.4  2.154e+06  1.000e+03  0.3333  6.962e-04  0.15924  0.07966
350.0  1.739e+07  2.293e+04  0.0213  1.347e-03  0.09106  0.04558
400.0  9.125e+07  2.756e+05  0.0018  3.026e-03  0.04464  0.02237
500.0  9.293e+08  8.959e+06  0.0001  9.641e-03  0.01600  0.00805
T(K)  kappa  apparent energy (eV): formula, finite difference
200  0.8563  0.3425  0.3425
250  0.8859  0.3459  0.3459
400  0.8877  -0.1766  -0.1766
500  0.8810  -0.1762  -0.1762
no athermal loss: s*P at 200, 300, 400, 500 K = 0.4667 0.1150 0.0224 0.0080
E_m = 0.0 eV: gamma at 280, 600 K = 0.4999997 0.4667243 (falls)
E_m = 0.7 eV: gamma at 200, 600 K = 5.000e-05 7.614e-05 (rises)
phi = 1e+01 1/s: maximum at 251.99 K, gamma = 0.23105
phi = 1e+03 1/s: maximum at 302.39 K, gamma = 0.07966
phi = 1e+05 1/s: maximum at 377.98 K, gamma = 0.02110
E_d read from the peak shift = 0.6000 eV
3x3 master equation vs formula, max rel. error = 1.3e-15
strong-site occupation, max deviation from 1/2 = 3.3e-16
ion-cleaned case: k_x = 25000 1/s, s*phi = 500 1/s
3x3 gamma: T(K), inert, reactive, reactive and ion-cleaned
140  0.05557  0.50000  0.07265
210  0.36310  0.50000  0.09619
280  0.49896  0.49975  0.46399
350  0.49866  0.49869  0.49726
420  0.49605  0.49605  0.49590
490  0.49140  0.49140  0.49137
560  0.48470  0.48470  0.48469
630  0.47624  0.47624  0.47623
700  0.46646  0.46646  0.46646
cold limit, reactive and ion-cleaned = 0.07265
success
```
